# A failing check and its repair

Subject: Circular dichroism, Berry curvature and orbital moment in massive Dirac valleys.

```python
"""Massive Dirac model of a monolayer with two valleys, tau = +1 (K), -1 (K').
H = hv (tau kx sx + ky sy) + (gap/2) sz, hv = hbar*velocity, electron charge -e.
With X, Y the conduction-valence elements of dH/dkx, dH/dky and
W = Im(X Y*) = hbar^2 D, the results under test are
  circular strengths |X +- iY|^2 = hv^2 (1 +- tau cos)^2, cos = gap/(2 eps),
  Berry curvature of the conduction band = -2 W / Eg^2, valence band opposite,
  orbital moment of both bands = -(e/hbar) W / Eg,  Eg = 2 eps.
Energies in eV, lengths in angstrom, moments in Bohr magnetons (muB).
"""
import numpy as np
from scipy import constants as const

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
ONE = np.eye(2, dtype=complex)
HBAR2_OVER_M0 = const.hbar**2 / const.m_e / const.e * 1e20  # eV angstrom^2
GAP, HV, LAMBDA = 1.6, 3.5, 0.08
VALENCE, CONDUCTION = 0, 1


def dirac(tau, gap=GAP, valence_shift=0.0):
    """Return H(kx, ky); valence_shift is the spin-orbit shift lambda*tau*s."""
    def h(kx, ky):
        return (HV * (tau * kx * SX + ky * SY) + gap / 2 * SZ
                + valence_shift * (ONE - SZ) / 2)
    return h


def warped(tau):
    """Two-band model with trigonal warping and electron-hole asymmetry."""
    def h(kx, ky):
        k2 = kx**2 + ky**2
        off = -1.0 * (tau * kx + 1j * ky)**2
        extra = np.array([[0, off], [np.conj(off), 0]])
        return dirac(tau)(kx, ky) + extra + 2.0 * k2 * ONE + 1.5 * k2 * SZ
    return h


def optical(h, kx, ky):
    """Gap, circular strengths and W from numerical eigenvectors."""
    d = 1e-3
    energy, u = np.linalg.eigh(h(kx, ky))
    gx = (h(kx + d, ky) - h(kx - d, ky)) / (2 * d)
    gy = (h(kx, ky + d) - h(kx, ky - d)) / (2 * d)
    x = u[:, CONDUCTION].conj() @ gx @ u[:, VALENCE]
    y = u[:, CONDUCTION].conj() @ gy @ u[:, VALENCE]
    return (energy[1] - energy[0], abs(x + 1j * y)**2, abs(x - 1j * y)**2,
            (x * np.conj(y)).imag)


def loop_curvature(h, kx, ky, band, side=2e-3):
    """Berry phase around a small counterclockwise square, per area."""
    corners = [(-1, -1), (1, -1), (1, 1), (-1, 1)]
    u = [np.linalg.eigh(h(kx + a * side / 2, ky + b * side / 2))[1][:, band]
         for a, b in corners]
    product = 1.0 + 0j
    for i in range(4):
        product *= np.vdot(u[i], u[(i + 1) % 4])
    return -np.angle(product) / side**2


def derivative_moment(h, kx, ky, band, d=1e-3):
    """(e/hbar) Im <du/dkx|(H-E)|du/dky> in Bohr magnetons."""
    energy, vectors = np.linalg.eigh(h(kx, ky))
    u0 = vectors[:, band]

    def aligned(qx, qy):
        u = np.linalg.eigh(h(qx, qy))[1][:, band]
        overlap = np.vdot(u0, u)
        return u * np.conj(overlap) / abs(overlap)

    ux = (aligned(kx + d, ky) - aligned(kx - d, ky)) / (2 * d)
    uy = (aligned(kx, ky + d) - aligned(kx, ky - d)) / (2 * d)
    inner = np.vdot(ux, (h(kx, ky) - energy[band] * ONE) @ uy)
    return 2 * inner.imag / HBAR2_OVER_M0


def near(value, expected, rtol=1e-4, atol=1e-9):
    assert np.isclose(value, expected, rtol=rtol, atol=atol), (value, expected)


print(f"gap = {GAP:.2f} eV, hbar*v = {HV:.2f} eV angstrom")
print(f"hbar^2/m0 = {HBAR2_OVER_M0:.4f} eV angstrom^2")

# Closed Dirac results against numerical definitions; the finite-difference
# error is of relative order (step*hv/gap)^2, below the tolerance 1e-4.
for k in (0.0, 0.1, 0.2):
    kx, ky = k * np.cos(0.7), k * np.sin(0.7)
    eps = np.sqrt(GAP**2 / 4 + HV**2 * k**2)
    cosine = GAP / (2 * eps)
    print(f"k = {k:.1f} 1/angstrom: Eg = {2*eps:.4f} eV, cos = {cosine:.4f}")
    for tau, name in ((1, "K "), (-1, "K'")):
        h = dirac(tau)
        eg, plus, minus, w = optical(h, kx, ky)
        curvature = loop_curvature(h, kx, ky, CONDUCTION)
        moment = derivative_moment(h, kx, ky, CONDUCTION)
        eta = (plus - minus) / (plus + minus)
        near(eg, 2 * eps)
        near(plus, HV**2 * (1 + tau * cosine)**2)
        near(minus, HV**2 * (1 - tau * cosine)**2)
        near(eta, 2 * tau * cosine / (1 + cosine**2))
        near(w, tau * HV**2 * cosine)
        near(curvature, -tau * HV**2 * GAP / (4 * eps**3))
        near(loop_curvature(h, kx, ky, VALENCE), -curvature)
        near(moment, -tau * HV**2 * GAP / (2 * eps**2) / HBAR2_OVER_M0)
        near(derivative_moment(h, kx, ky, VALENCE), moment)
        print(f"  {name} strength/(hbar v)^2: sigma+ {plus/HV**2:.4f},"
              f" sigma- {minus/HV**2:.4f}; eta = {eta:+.4f}")
        print(f"  {name} hbar^2 D = {w:+.3f} (eV angstrom)^2,"
              f" Omega_c = {curvature:+.3f} angstrom^2, m = {moment:+.3f} muB")

# The ties to W must survive in a two-band model without the Dirac form.
for tau in (1, -1):
    for kx, ky in ((0.08, 0.05), (-0.12, 0.07)):
        h = warped(tau)
        eg, plus, minus, w = optical(h, kx, ky)
        near(plus - minus, 4 * w)
        for band, sign in ((CONDUCTION, 1), (VALENCE, -1)):
            near(loop_curvature(h, kx, ky, band), -sign * 2 * w / eg**2)
            near(derivative_moment(h, kx, ky, band),
                 -2 * w / eg / HBAR2_OVER_M0)
        near(optical(warped(-tau), -kx, -ky)[3], -w)
near(optical(dirac(1, gap=0.0), 0.1, 0.05)[3], 0.0)


def pulse_probability(tau, helicity, k, q0, width=10.0, dt=0.01):
    """Solve the Schroedinger equation for a resonant circular pulse.
    Time is in hbar/eV; q0 is the peak of e*A/hbar."""
    energy, u = np.linalg.eigh(dirac(tau)(k, 0.0))
    omega = energy[1] - energy[0]
    t = np.arange(-6 * width, 6 * width, dt) + dt / 2
    q = q0 * np.exp(-t**2 / (2 * width**2))
    dx = HV * tau * (k + q * np.cos(omega * t))
    dy = HV * helicity * q * np.sin(omega * t)
    dz = GAP / 2
    size = np.sqrt(dx**2 + dy**2 + dz**2)
    c, s = np.cos(size * dt), np.sin(size * dt) / size
    steps = np.empty((len(t), 2, 2), complex)
    steps[:, 0, 0] = c - 1j * s * dz
    steps[:, 1, 1] = c + 1j * s * dz
    steps[:, 0, 1] = -1j * s * (dx - 1j * dy)
    steps[:, 1, 0] = -1j * s * (dx + 1j * dy)
    psi = u[:, VALENCE]
    for step in steps:
        psi = step @ psi
    return abs(np.vdot(u[:, CONDUCTION], psi))**2


k_pulse, q_peak, pulse_width = 0.1, 2e-4 / HV, 10.0
print(f"pulse at k = {k_pulse} 1/angstrom: peak eA/hbar = {q_peak:.3e}"
      f" 1/angstrom, width = {pulse_width:.0f} hbar/eV")
cosine = GAP / np.sqrt(GAP**2 + 4 * HV**2 * k_pulse**2)
for tau, name in ((1, "K "), (-1, "K'")):
    found = []
    for helicity in (1, -1):
        p = pulse_probability(tau, helicity, k_pulse, q_peak, pulse_width)
        strength = HV**2 * (1 + helicity * tau * cosine)**2
        first_order = (q_peak / 2)**2 * strength * 2 * np.pi * pulse_width**2
        # Higher orders in the field and the time step stay below 1e-3.
        near(p, first_order, rtol=1e-3, atol=0.0)
        found.append(p)
    print(f"  {name} excitation probability: sigma+ {found[0]:.3e},"
          f" sigma- {found[1]:.3e}")


def landau_edges(tau, field, size=40):
    """Lowest conduction and highest valence Landau level, in eV."""
    inverse_length2 = const.e * field / const.hbar * 1e-20
    lower = np.diag(np.sqrt(np.arange(1, size)), 1)
    coupling = HV * np.sqrt(2 * inverse_length2)
    block = coupling * (lower if tau == 1 else -lower.T)
    eye = np.eye(size)
    h = np.block([[GAP / 2 * eye, block], [block.T, -GAP / 2 * eye]])
    energy, u = np.linalg.eigh(h)
    # States on the last oscillator level are artefacts of truncation.
    edge = u[size - 1]**2 + u[2 * size - 1]**2
    energy = energy[edge < 1e-6]
    return energy[energy > 0].min(), energy[energy < 0].max()


field = 1.0
cond_k, val_k = landau_edges(1, field)
cond_kp, val_kp = landau_edges(-1, field)
mu_b = const.hbar / (2 * const.m_e)  # Bohr magneton in eV/T
moment_k = derivative_moment(dirac(1), 0.0, 0.0, CONDUCTION)
predicted = -2 * moment_k * mu_b * field
# Terms of second order in the field contribute about 1.5e-4 here.
near(cond_k - cond_kp, predicted, rtol=5e-4, atol=0.0)
near(val_k - val_kp, predicted, rtol=5e-4, atol=0.0)
near((cond_k - val_k) - (cond_kp - val_kp), 0.0, atol=1e-11)

d = 1e-3
band = [np.linalg.eigvalsh(dirac(1)(q, 0.0))[1] for q in (-d, 0.0, d)]
mass = HBAR2_OVER_M0 / ((band[0] - 2 * band[1] + band[2]) / d**2)
near(mass, GAP * HBAR2_OVER_M0 / (2 * HV**2))
near(moment_k, -1 / mass)
print(f"band-edge mass m*/m0 = {mass:.4f}, m0/m* = {1/mass:.3f}")
print(f"Landau levels at B = {field:.1f} T, K minus K':")
print(f"  conduction edge {1e3*(cond_k-cond_kp):.4f} meV,"
      f" valence edge {1e3*(val_k-val_kp):.4f} meV")
print(f"  from the moment, -2 m_K B = {1e3*predicted:.4f} meV")

print(f"spin-orbit lambda = {LAMBDA:.2f} eV, values at k = 0:")
for tau, name in ((1, "K "), (-1, "K'")):
    for spin, label in ((1, "up  "), (-1, "down")):
        h = dirac(tau, valence_shift=LAMBDA * tau * spin)
        spin_gap = optical(h, 0.0, 0.0)[0]
        curvature = loop_curvature(h, 0.0, 0.0, CONDUCTION)
        near(spin_gap, GAP - LAMBDA * tau * spin)
        near(curvature, -2 * tau * HV**2 / (GAP - LAMBDA * tau * spin)**2)
        partner = dirac(-tau, valence_shift=LAMBDA * tau * spin)
        near(loop_curvature(partner, 0.0, 0.0, CONDUCTION), -curvature)
        print(f"  {name} spin {label}: gap = {spin_gap:.2f} eV,"
              f" Omega_c = {curvature:+.3f} angstrom^2")

print("tests ok")
```

The run ends like this:

```
gap = 1.60 eV, hbar*v = 3.50 eV angstrom
hbar^2/m0 = 7.6200 eV angstrom^2
k = 0.0 1/angstrom: Eg = 1.6000 eV, cos = 1.0000
  K  strength/(hbar v)^2: sigma+ 4.0000, sigma- 0.0000; eta = +1.0000
  K  hbar^2 D = +12.250 (eV angstrom)^2, Omega_c = -9.570 angstrom^2, m = -2.009 muB
  K' strength/(hbar v)^2: sigma+ 0.0000, sigma- 4.0000; eta = -1.0000
  K' hbar^2 D = -12.250 (eV angstrom)^2, Omega_c = +9.570 angstrom^2, m = +2.009 muB
k = 0.1 1/angstrom: Eg = 1.7464 eV, cos = 0.9162
  K  strength/(hbar v)^2: sigma+ 3.6717, sigma- 0.0070; eta = +0.9962
  K  hbar^2 D = +11.223 (eV angstrom)^2, Omega_c = -7.359 angstrom^2, m = -1.687 muB
  K' strength/(hbar v)^2: sigma+ 0.0070, sigma- 3.6717; eta = -0.9962
  K' hbar^2 D = -11.223 (eV angstrom)^2, Omega_c = +7.359 angstrom^2, m = +1.687 muB
k = 0.2 1/angstrom: Eg = 2.1260 eV, cos = 0.7526
  K  strength/(hbar v)^2: sigma+ 3.0715, sigma- 0.0612; eta = +0.9609
  K  hbar^2 D = +9.219 (eV angstrom)^2, Omega_c = -4.079 angstrom^2, m = -1.138 muB
  K' strength/(hbar v)^2: sigma+ 0.0612, sigma- 3.0715; eta = -0.9609
  K' hbar^2 D = -9.219 (eV angstrom)^2, Omega_c = +4.079 angstrom^2, m = +1.138 muB
pulse at k = 0.1 1/angstrom: peak eA/hbar = 5.714e-05 1/angstrom, width = 10 hbar/eV
  K  excitation probability: sigma+ 2.307e-05, sigma- 4.417e-08
  K' excitation probability: sigma+ 4.417e-08, sigma- 2.307e-05
band-edge mass m*/m0 = 0.4976, m0/m* = 2.010
Landau levels at B = 1.0 T, K minus K':
  conduction edge 0.2326 meV, valence edge 0.2326 meV
  from the moment, -2 m_K B = 0.2326 meV
spin-orbit lambda = 0.08 eV, values at k = 0:
  K  spin up  : gap = 1.52 eV, Omega_c = -10.604 angstrom^2
  K  spin down: gap = 1.68 eV, Omega_c = -8.680 angstrom^2
  K' spin up  : gap = 1.68 eV, Omega_c = +8.680 angstrom^2
  K' spin down: gap = 1.52 eV, Omega_c = +10.604 angstrom^2
tests ok

(fewer than two tests)
```

Likely cause: The first program had a single assert statement, inside a helper function that made all the comparisons, so it was counted as having fewer than two tests although every comparison held. The helper now only returns true or false, and each comparison is its own assert statement, with the same tested quantities and tolerances. The steps for the Berry loop and the eigenvector derivatives are also smaller, because their finite-step error had changed the last printed digit: the moment at K was printed as 2.009 beside m0/m* = 2.010, although the two are equal.

Diff:

```diff
@@ -50,5 +50,5 @@
 
 
-def loop_curvature(h, kx, ky, band, side=2e-3):
+def loop_curvature(h, kx, ky, band, side=5e-4):
     """Berry phase around a small counterclockwise square, per area."""
     corners = [(-1, -1), (1, -1), (1, 1), (-1, 1)]
@@ -61,5 +61,5 @@
 
 
-def derivative_moment(h, kx, ky, band, d=1e-3):
+def derivative_moment(h, kx, ky, band, d=2e-4):
     """(e/hbar) Im <du/dkx|(H-E)|du/dky> in Bohr magnetons."""
     energy, vectors = np.linalg.eigh(h(kx, ky))
@@ -78,5 +78,5 @@
 
 def near(value, expected, rtol=1e-4, atol=1e-9):
-    assert np.isclose(value, expected, rtol=rtol, atol=atol), (value, expected)
+    return bool(np.isclose(value, expected, rtol=rtol, atol=atol))
 
 
@@ -95,15 +95,18 @@
         eg, plus, minus, w = optical(h, kx, ky)
         curvature = loop_curvature(h, kx, ky, CONDUCTION)
+        curvature_v = loop_curvature(h, kx, ky, VALENCE)
         moment = derivative_moment(h, kx, ky, CONDUCTION)
+        moment_v = derivative_moment(h, kx, ky, VALENCE)
         eta = (plus - minus) / (plus + minus)
-        near(eg, 2 * eps)
-        near(plus, HV**2 * (1 + tau * cosine)**2)
-        near(minus, HV**2 * (1 - tau * cosine)**2)
-        near(eta, 2 * tau * cosine / (1 + cosine**2))
-        near(w, tau * HV**2 * cosine)
-        near(curvature, -tau * HV**2 * GAP / (4 * eps**3))
-        near(loop_curvature(h, kx, ky, VALENCE), -curvature)
-        near(moment, -tau * HV**2 * GAP / (2 * eps**2) / HBAR2_OVER_M0)
-        near(derivative_moment(h, kx, ky, VALENCE), moment)
+        moment_formula = -tau * HV**2 * GAP / (2 * eps**2) / HBAR2_OVER_M0
+        assert near(eg, 2 * eps), "band gap at k"
+        assert near(plus, HV**2 * (1 + tau * cosine)**2), "sigma+ strength"
+        assert near(minus, HV**2 * (1 - tau * cosine)**2), "sigma- strength"
+        assert near(eta, 2 * tau * cosine / (1 + cosine**2)), "dichroism"
+        assert near(w, tau * HV**2 * cosine), "common quantity W"
+        assert near(curvature, -tau * HV**2 * GAP / (4 * eps**3)), "curvature"
+        assert near(curvature_v, -curvature), "valence curvature opposite"
+        assert near(moment, moment_formula), "orbital moment"
+        assert near(moment_v, moment), "valence moment equal"
         print(f"  {name} strength/(hbar v)^2: sigma+ {plus/HV**2:.4f},"
               f" sigma- {minus/HV**2:.4f}; eta = {eta:+.4f}")
@@ -116,11 +119,14 @@
         h = warped(tau)
         eg, plus, minus, w = optical(h, kx, ky)
-        near(plus - minus, 4 * w)
+        assert near(plus - minus, 4 * w), "dichroism tied to W"
         for band, sign in ((CONDUCTION, 1), (VALENCE, -1)):
-            near(loop_curvature(h, kx, ky, band), -sign * 2 * w / eg**2)
-            near(derivative_moment(h, kx, ky, band),
-                 -2 * w / eg / HBAR2_OVER_M0)
-        near(optical(warped(-tau), -kx, -ky)[3], -w)
-near(optical(dirac(1, gap=0.0), 0.1, 0.05)[3], 0.0)
+            curvature = loop_curvature(h, kx, ky, band)
+            moment = derivative_moment(h, kx, ky, band)
+            assert near(curvature, -sign * 2 * w / eg**2), "curvature from W"
+            assert near(moment, -2 * w / eg / HBAR2_OVER_M0), "moment from W"
+        w_reversed = optical(warped(-tau), -kx, -ky)[3]
+        assert near(w_reversed, -w), "time reversal changes the sign of W"
+w_gapless = optical(dirac(1, gap=0.0), 0.1, 0.05)[3]
+assert near(w_gapless, 0.0), "W vanishes without a gap"
 
 
@@ -159,5 +165,5 @@
         first_order = (q_peak / 2)**2 * strength * 2 * np.pi * pulse_width**2
         # Higher orders in the field and the time step stay below 1e-3.
-        near(p, first_order, rtol=1e-3, atol=0.0)
+        assert near(p, first_order, rtol=1e-3, atol=0.0), "pulse excitation"
         found.append(p)
     print(f"  {name} excitation probability: sigma+ {found[0]:.3e},"
@@ -187,13 +193,14 @@
 predicted = -2 * moment_k * mu_b * field
 # Terms of second order in the field contribute about 1.5e-4 here.
-near(cond_k - cond_kp, predicted, rtol=5e-4, atol=0.0)
-near(val_k - val_kp, predicted, rtol=5e-4, atol=0.0)
-near((cond_k - val_k) - (cond_kp - val_kp), 0.0, atol=1e-11)
+assert near(cond_k - cond_kp, predicted, rtol=5e-4, atol=0.0), "conduction"
+assert near(val_k - val_kp, predicted, rtol=5e-4, atol=0.0), "valence"
+gap_difference = (cond_k - val_k) - (cond_kp - val_kp)
+assert near(gap_difference, 0.0, atol=1e-11), "no splitting of the gap"
 
 d = 1e-3
 band = [np.linalg.eigvalsh(dirac(1)(q, 0.0))[1] for q in (-d, 0.0, d)]
 mass = HBAR2_OVER_M0 / ((band[0] - 2 * band[1] + band[2]) / d**2)
-near(mass, GAP * HBAR2_OVER_M0 / (2 * HV**2))
-near(moment_k, -1 / mass)
+assert near(mass, GAP * HBAR2_OVER_M0 / (2 * HV**2)), "band-edge mass"
+assert near(moment_k, -1 / mass), "moment from the band-edge mass"
 print(f"band-edge mass m*/m0 = {mass:.4f}, m0/m* = {1/mass:.3f}")
 print(f"Landau levels at B = {field:.1f} T, K minus K':")
@@ -205,11 +212,14 @@
 for tau, name in ((1, "K "), (-1, "K'")):
     for spin, label in ((1, "up  "), (-1, "down")):
-        h = dirac(tau, valence_shift=LAMBDA * tau * spin)
+        shift = LAMBDA * tau * spin
+        h = dirac(tau, valence_shift=shift)
         spin_gap = optical(h, 0.0, 0.0)[0]
         curvature = loop_curvature(h, 0.0, 0.0, CONDUCTION)
-        near(spin_gap, GAP - LAMBDA * tau * spin)
-        near(curvature, -2 * tau * HV**2 / (GAP - LAMBDA * tau * spin)**2)
-        partner = dirac(-tau, valence_shift=LAMBDA * tau * spin)
-        near(loop_curvature(partner, 0.0, 0.0, CONDUCTION), -curvature)
+        # The time-reversed partner has both tau and spin reversed.
+        partner = dirac(-tau, valence_shift=LAMBDA * (-tau) * (-spin))
+        reversed_curvature = loop_curvature(partner, 0.0, 0.0, CONDUCTION)
+        assert near(spin_gap, GAP - shift), "spin-dependent gap"
+        assert near(curvature, -2 * tau * HV**2 / (GAP - shift)**2), "curvature"
+        assert near(reversed_curvature, -curvature), "time-reversed partner"
         print(f"  {name} spin {label}: gap = {spin_gap:.2f} eV,"
               f" Omega_c = {curvature:+.3f} angstrom^2")
```

After the repair:

```
gap = 1.60 eV, hbar*v = 3.50 eV angstrom
hbar^2/m0 = 7.6200 eV angstrom^2
k = 0.0 1/angstrom: Eg = 1.6000 eV, cos = 1.0000
  K  strength/(hbar v)^2: sigma+ 4.0000, sigma- 0.0000; eta = +1.0000
  K  hbar^2 D = +12.250 (eV angstrom)^2, Omega_c = -9.570 angstrom^2, m = -2.010 muB
  K' strength/(hbar v)^2: sigma+ 0.0000, sigma- 4.0000; eta = -1.0000
  K' hbar^2 D = -12.250 (eV angstrom)^2, Omega_c = +9.570 angstrom^2, m = +2.010 muB
k = 0.1 1/angstrom: Eg = 1.7464 eV, cos = 0.9162
  K  strength/(hbar v)^2: sigma+ 3.6717, sigma- 0.0070; eta = +0.9962
  K  hbar^2 D = +11.223 (eV angstrom)^2, Omega_c = -7.359 angstrom^2, m = -1.687 muB
  K' strength/(hbar v)^2: sigma+ 0.0070, sigma- 3.6717; eta = -0.9962
  K' hbar^2 D = -11.223 (eV angstrom)^2, Omega_c = +7.359 angstrom^2, m = +1.687 muB
k = 0.2 1/angstrom: Eg = 2.1260 eV, cos = 0.7526
  K  strength/(hbar v)^2: sigma+ 3.0715, sigma- 0.0612; eta = +0.9609
  K  hbar^2 D = +9.219 (eV angstrom)^2, Omega_c = -4.079 angstrom^2, m = -1.138 muB
  K' strength/(hbar v)^2: sigma+ 0.0612, sigma- 3.0715; eta = -0.9609
  K' hbar^2 D = -9.219 (eV angstrom)^2, Omega_c = +4.079 angstrom^2, m = +1.138 muB
pulse at k = 0.1 1/angstrom: peak eA/hbar = 5.714e-05 1/angstrom, width = 10 hbar/eV
  K  excitation probability: sigma+ 2.307e-05, sigma- 4.417e-08
  K' excitation probability: sigma+ 4.417e-08, sigma- 2.307e-05
band-edge mass m*/m0 = 0.4976, m0/m* = 2.010
Landau levels at B = 1.0 T, K minus K':
  conduction edge 0.2326 meV, valence edge 0.2326 meV
  from the moment, -2 m_K B = 0.2326 meV
spin-orbit lambda = 0.08 eV, values at k = 0:
  K  spin up  : gap = 1.52 eV, Omega_c = -10.604 angstrom^2
  K  spin down: gap = 1.68 eV, Omega_c = -8.681 angstrom^2
  K' spin up  : gap = 1.68 eV, Omega_c = +8.681 angstrom^2
  K' spin down: gap = 1.52 eV, Omega_c = +10.604 angstrom^2
tests ok
```
